# Exponential Decay of the Electron Interaction Inside a Grounded Cylinder

Two electrons 20 nm apart in a medium of relative permittivity 9 have a Coulomb energy of 8.0 meV. Put them on the axis of a grounded metal cylinder of radius 5 nm, filled with the same medium, and the energy becomes 0.0066 meV. At 15 nm it was 0.0727 meV, so one further cylinder radius costs a factor of 11. Since \(\ln(0.07267/0.00656)=2.405\), the number to be explained is 2.405, the first zero of the Bessel function \(J_0\).

## The setting

The cylinder is infinitely long, its inner radius is \(R\), and its wall is a perfect conductor at zero potential. A uniform, isotropic permittivity \(\varepsilon\) fills it up to the wall. The interaction is static. Formulas are in SI units; \(z\) is the axial separation.

Let \(G_{ij}\) be the potential at charge \(i\) due to a unit charge at \(j\), wall response included. The induced charge sits at zero potential and adds nothing to the energy, so
\[
U=\tfrac12\sum_{i,j}q_iq_jG_{ij}.
\]
In the terms \(i=j\) the infinite energy of the bare point charge is dropped. What remains, the energy of each electron with its own wall charge, cannot depend on \(z\), because the cylinder looks the same from every point of its axis. The two cross terms are equal by reflection symmetry, and they add to
\[
W(z)=\tfrac12\left(e^2G_{12}+e^2G_{21}\right)=e^2G(z).
\]
This is the interaction. Both electron charges are negative, so \(W>0\).

## A simple case: one smooth disc of charge

Away from charge, try \(\phi=f(r)h(z)\) in \(\nabla^2\phi=0\). Dividing by \(fh\) gives
\[
\frac{1}{rf}(rf')'=-\frac{h''}{h}=-k^2 .
\]
The solution regular on the axis is \(f=J_0(kr)\), and \(h=e^{\pm kz}\). The grounded wall requires \(J_0(kR)=0\), hence \(k_n=x_n/R\), where \(x_1=2.405,\ x_2=5.520,\dots\) are the positive zeros of \(J_0\).

Now place at \(z=0\) a disc with surface charge \(\sigma_0J_0(k_1r)\). Its potential keeps this radial shape and must not grow with distance:
\[
\phi=A\,J_0(k_1r)e^{-k_1|z|}.
\]
The slope in \(z\) jumps by \(-2k_1A\,J_0(k_1r)\) at the disc. Gauss's law requires a jump of \(-\sigma_0J_0(k_1r)/\varepsilon\), so \(A=\sigma_0/(2\varepsilon k_1)\).

*Limit.* For \(|z|\ll R\) on the axis,
\[
\phi\simeq\frac{\sigma_0}{2\varepsilon k_1}-\frac{\sigma_0|z|}{2\varepsilon},
\]
which has the field \(\sigma_0/2\varepsilon\) of an unbounded charged plane. Close to the disc the field on the axis does not depend on \(R\); only the constant term of the potential does.

The exponential already has its physical reason here. A potential that vanishes at the wall must curve across the cylinder. Laplace's equation demands an equal and opposite curvature along it, and this makes the potential decay.

## From the disc to a point charge

A point charge on the axis is a superposition of such discs. To find their weights, write \(f_n=J_0(k_nr)\), which obeys \((rf_n')'=-k_n^2rf_n\). Multiply this by \(f_m\), subtract the same with \(m,n\) exchanged, and integrate:
\[
\left[r(f_mf_n'-f_nf_m')\right]_0^R=-(k_n^2-k_m^2)\int_0^R f_nf_m\,r\,dr .
\]
The left side vanishes because \(f_n(R)=f_m(R)=0\), so different modes are orthogonal. For the norm, multiply the equation of \(f_n\) by \(2rf_n'\):
\[
\frac{d}{dr}(rf_n')^2+k_n^2r^2\frac{d}{dr}f_n^2=0 .
\]
Integrate from 0 to \(R\), the second term by parts. Its boundary term vanishes, leaving
\[
R^2f_n'(R)^2=2k_n^2\int_0^Rf_n^2\,r\,dr .
\]
Since \(J_0'=-J_1\), \(f_n'(R)=-k_nJ_1(x_n)\), and therefore
\[
\int_0^R J_0(k_nr)^2\,r\,dr=\tfrac12R^2J_1(x_n)^2 .
\]

These modes are the complete set of axisymmetric eigenfunctions of the radial problem with a grounded edge, so the transverse delta function can be written \(\delta^2(\mathbf r)=\sum_nc_nJ_0(k_nr)\). Multiply by \(J_0(k_mr)\) and integrate over the cross-section. The left side gives \(J_0(0)=1\), the right side \(c_m\,2\pi\cdot\tfrac12R^2J_1(x_m)^2\). Hence
\[
c_n=\frac{1}{\pi R^2J_1(x_n)^2}.
\]
Each disc has \(\sigma_0=qc_n\) and contributes \(qc_n/(2\varepsilon k_n)\) on the axis. With \(k_n=x_n/R\) and \(q\) replaced by the electron charge, the interaction is
\[
\boxed{W(z)=\frac{e^2}{2\pi\varepsilon R}\sum_{n=1}^{\infty}\frac{e^{-x_n|z|/R}}{x_nJ_1(x_n)^2}}
\]

*Limit of small separation.* For large \(x\), \(J_0\simeq\sqrt{2/\pi x}\cos(x-\pi/4)\) and \(J_1\simeq\sqrt{2/\pi x}\sin(x-\pi/4)\). At a zero of \(J_0\) the sine is \(\pm1\), so \(x_nJ_1(x_n)^2\to2/\pi\), while the spacing of the zeros tends to \(\pi\). The series thus converges for every \(z\neq0\). When \(|z|\ll R\) many terms matter and the sum becomes an integral:
\[
\sum_n\frac{e^{-x_n|z|/R}}{x_nJ_1(x_n)^2}\simeq\frac{\pi}{2}\int_0^\infty e^{-x|z|/R}\frac{dx}{\pi}=\frac{R}{2|z|}.
\]
Then \(W\simeq e^2/(4\pi\varepsilon|z|)\), the bare Coulomb law.

## A second route: the wall charge

The same potential can be built from waves along the axis. For wave number \(k\), the radial equation away from the charge is \((rf')'/r=k^2f\). The charge alone gives \(qK_0(kr)/(2\pi\varepsilon)\): it decays outward, and \(K_0\simeq-\ln r\) near the axis supplies the flux \(q/\varepsilon\). The wall adds a regular multiple of \(I_0(kr)\) that cancels it at \(R\):
\[
f=\frac{q}{2\pi\varepsilon}\left[K_0(kr)-\frac{K_0(kR)}{I_0(kR)}I_0(kr)\right].
\]
Summed over \(k\), the first part is the free Coulomb potential. On the axis, with \(\phi=\frac1\pi\int_0^\infty f\cos kz\,dk\),
\[
W=\frac{e^2}{4\pi\varepsilon}\left[\frac1{|z|}-\frac2\pi\int_0^\infty\frac{K_0(kR)}{I_0(kR)}\cos(kz)\,dk\right].
\]
At \(z\to0\) the second term tends to \(-0.871/R\). In the example \(e^2/(4\pi\varepsilon R)=32.0\) meV, so at 2 nm this short-range form gives \(32.0(2.5-0.871)=52.1\) meV, against 53.1 meV from the full series. The same constant, with the factor \(\tfrac12\) of the self terms, gives each electron an image energy of \(-\tfrac12(0.871)(32.0)=-13.9\) meV, independent of \(z\).

The wall's surface charge is \(\varepsilon\,\partial\phi/\partial r\) at \(R\). Using \(I_0(u)K_1(u)+I_1(u)K_0(u)=1/u\), one finds \(f'(R)=-q/[2\pi\varepsilon RI_0(kR)]\). The charge per unit length, \(2\pi R\) times the surface charge, is
\[
\lambda(z)=-\frac q\pi\int_0^\infty\frac{\cos kz}{I_0(kR)}\,dk .
\]
Its integral over \(z\) is its Fourier component at \(k=0\), namely \(-q/I_0(0)=-q\). The wall charge neutralizes the electron. Neutrality removes the \(1/|z|\) tail; the radial modes show that no power-law tail survives either.

*Test.* Adding the Coulomb potentials of the electron and of \(\lambda\) numerically uses no zeros of \(J_0\). Between \(z=4R\) and \(z=5R\) the energy so obtained falls at the rate \(2.404829/R\); the first zero is 2.404826.

## Large separation

Let \(W_1\) be the first term of the series and \(\rho=W/W_1-1\) the relative weight of all the others:
\[
\rho(z)=\sum_{n\ge2}\frac{x_1J_1(x_1)^2}{x_nJ_1(x_n)^2}\,e^{-(x_n-x_1)z/R},\qquad z>0 .
\]
Every term is positive. Going from \(z_0>0\) to a larger \(z\), each shrinks at least as fast as the term \(n=2\), so
\[
0<\rho(z)\le\rho(z_0)\,e^{-(x_2-x_1)(z-z_0)/R}.
\]
Since \(\rho(z_0)\) is finite, \(\rho\to0\), and
\[
W(z)\;\longrightarrow\;\frac{e^2}{2\pi\varepsilon R}\,\frac{e^{-2.405\,z/R}}{x_1J_1(x_1)^2}.
\]
The decay constant, an inverse length, is \(2.405/R\); the decay length is \(R/2.405\).

The local rate shows how the limit is approached. With \(w_n\) the \(n\)th term of \(W\),
\[
-\frac{d\ln W}{dz}=\frac{\sum_n(x_n/R)\,w_n}{\sum_nw_n}.
\]
This is a weighted mean of the \(x_n/R\), so it lies above \(x_1/R\) at finite \(z\), and it falls to \(x_1/R\) as the first weight takes over.

*Test.* The wall-charge calculation gives \(\rho=0.04705\) at \(z=R\) and \(0.00200\) at \(2R\). The bound allows \(0.04705\,e^{-3.115}=0.00209\) at the second point.

## Numbers for a gated nanowire

Take an In2O3 core of radius \(a=3\) nm, a 2 nm Al2O3 shell and a surrounding gate, so \(R=5\) nm. Both permittivities are set to 9, a rough typical value. Then \(k_1=2.405/5=0.481\) nm⁻¹, and the decay length is 2.08 nm. With \(J_1(x_1)=0.51915\), the prefactor of the first term is
\[
32.0\times\frac{2}{2.405\times0.51915^2}=98.7\ \text{meV}.
\]

| \(z\) (nm) | \(W\) (meV) | no gate (meV) | \(W_1/W\) |
|---|---|---|---|
| 2 | 53.1 | 80.0 | 0.710 |
| 5 | 9.33 | 32.0 | 0.955 |
| 10 | 0.806 | 16.0 | 0.998 |
| 20 | 0.0066 | 8.0 | 1.000 |

One exponential is already good to 5 percent of \(W\) at one radius. For electrons on the axis at 300 K, the interaction equals \(k_BT=25.9\) meV at 3.1 nm.

The thermal wavelength, for a rough effective mass of 0.2 electron masses, is 9.6 nm, longer than the decay length. \(W(z)\) therefore serves as a potential energy in a two-electron Hamiltonian for motion along the wire, once it has been averaged over the cross-section as described below. This holds while the averaged energy is small against the spacing of the transverse subbands; at separations below about 1 nm it is only approximate. It is not the mean energy of two wave packets whose centres are \(z\) apart.

## Relaxing the assumptions

**Electrons spread across the core.** Give each electron the same axisymmetric transverse density \(p(r)\), normalized to one. In the projection that gave \(c_n\), the value \(J_0(0)=1\) is replaced by \(F_n=\int p\,J_0(k_nr)\,2\pi r\,dr\). Averaging over the second electron supplies another \(F_n\), so each term of \(W\) is multiplied by \(F_n^2\). The decay constant stays. For the lowest subband of a hard-walled core, \(F_1^2=0.795\). With the hard wall and a parabolic band the next subband lies 188 meV higher. A finite barrier of 2.5 eV, with an oxide mass of 0.3 electron masses, lowers this spacing to about 150 meV and \(F_1^2\) to about 0.75, and nonparabolicity of the band lowers the spacing further. It stays well above \(k_BT\), so the lowest subband is a reasonable choice at 300 K. For \(p\) concentrated on the axis, \(F_n\to1\) and the earlier result returns.

**Unequal permittivities.** Let the core have \(\varepsilon_c\) and the shell \(\varepsilon_s\). In the core \(f=J_0(kr)\); in the shell \(f\) is proportional to \(D_0(r)=J_0(kr)Y_0(kR)-Y_0(kr)J_0(kR)\), which vanishes at the gate. Continuity of \(f\) and \(\varepsilon f'\) at \(a\) gives
\[
\varepsilon_cJ_1(ka)D_0(a)=\varepsilon_sJ_0(ka)D_1(a),
\]
with \(D_1(r)=J_1(kr)Y_0(kR)-Y_1(kr)J_0(kR)\). Keeping \(\varepsilon_c=9\,\varepsilon_0\), a shell value of 7 gives \(k=0.447\) nm⁻¹, and 18 gives 0.568 nm⁻¹.

The direction of the shift can be derived. The lowest \(k^2\) is the minimum of \(\int\varepsilon f'^2r\,dr\big/\int\varepsilon f^2r\,dr\). At a minimum the change of \(f\) does not matter to first order, so a small change \(\delta\varepsilon_s\) from the uniform case gives
\[
\delta(k^2)=\frac{\delta\varepsilon_s\int_a^R(f'^2-k^2f^2)\,r\,dr}{\int_0^R\varepsilon f^2r\,dr}.
\]
By the radial equation, \((rff')'=r(f'^2-k^2f^2)\). The upper integral is therefore \(-af(a)f'(a)=ak\,J_0(ka)J_1(ka)>0\). A more polarizable shell shortens the range.

**A gate that lets the field in.** Let the metal screen over a length \(\ell=0.05\) nm, with background permittivity \(\varepsilon_0\). For \(\ell\ll R\) the potential in it falls as \(e^{-(r-R)/\ell}\). Continuity of \(\varepsilon f'\) then gives \(f(R)=-(\varepsilon/\varepsilon_0)\ell f'(R)\), as if the grounded wall stood \(9\times0.05=0.45\) nm further out. This predicts \(k\simeq2.405/5.45=0.441\) nm⁻¹; the full matching gives 0.440, a fall of 8.5 percent. At 10 nm the energy rises from 0.81 to 1.11 meV. A small change of the exponent is a large change of the tail.

**Other mobile electrons.** Let the wire hold \(n\) carriers per unit length that respond classically and linearly, \(\delta n=-nW_s/k_BT\), where \(W_s\) is the screened energy. Keep only the first mode, \(we^{-k_1|z|}\) with \(w=0.795\times98.7=78.5\) meV. Both the electron and \(\delta n\) act as sources:
\[
W_s''-k_1^2W_s=-2k_1w\left[\delta(z)+\delta n\right].
\]
Inserting \(\delta n\) gives decay at the rate \(\kappa\), with \(\kappa^2=k_1^2+2k_1wn/k_BT\). A 10 percent increase needs
\[
n=\frac{0.21\,k_1k_BT}{2w}=0.017\ \text{nm}^{-1},
\]
or \(1.7\times10^5\) cm⁻¹. That is half a carrier under a 30 nm gate, and the thermal wavelength exceeds the decay length, so a continuous, local classical response gives no more than an order of magnitude. For \(n\to0\) the bare rate returns.

## Against a real transistor

Gate-all-around oxide channels a few nanometres across are the regime intended here, though a perfectly round wire is an idealization. The inputs are rough values. The assumption most badly broken in a conducting device is the empty channel. Suppose 0.5 V drops across the shell, supported by electrons in the core. The field at the core surface is \(0.5/[3\ln(5/3)]=0.326\) V/nm, or 3.3 MV/cm, below a rough breakdown field of 8 MV/cm. By Gauss's law it needs \(n=2\pi a\varepsilon E/e\simeq3\) electrons per nm, nearly two hundred times the density just found. The rate \(2.405/R\) thus belongs to a nearly empty channel, below threshold. There, in this model, a shell permittivity of 7 or 18 instead of 9 changes it by −7 or +18 percent, and the metal's screening length lowers it by 8.5 percent. The last figure assumes a sharp metal edge; it leaves out the spill of the metal's electrons past that edge, which acts in the opposite direction. If the ions were too slow to respond, rough electronic permittivities of 4.0 and 3.1 would give 0.447 nm⁻¹ and raise the 10 nm energy to 2.6 meV.

The ends of the gate change the mutual energy much less. For two electrons placed symmetrically under a gate of length \(L\) with grounded end planes, the nearest image at each end has opposite sign and lies a distance \(L\) from the other electron. The relative change of the mutual energy is about \(-2e^{-k_1(L-z)}\), or \(-0.013\) percent for \(L=30\) nm and \(z=10\) nm. The energy of each electron with its own end image is a separate one-electron term. For the pair it adds about \(-e^{-k_1(L-2z)}\,W\), which is \(-0.8\) percent of \(W\) at this separation but as large as \(W\) at \(z=L/2\). Doped source and drain regions are not grounded planes. A potential offset at the ends also decays at the rate \(k_1\) far inside the gate, but it acts on each electron separately and need not be small against \(W\): 0.1 V across one end plane still shifts the energy of an electron 10 nm inside by 1.3 meV, more than the 0.81 meV of \(W\) at \(z=10\) nm. The remaining inputs and estimates, including tunnelling through the shell, are in the numerical output.

## Values computed for the example and the checks

```
first, second zero of J0: 2.404826, 5.520078
J1 at first zero: 0.519147
scaled leading amplitude: 3.08578
decay rate*R from wall charge, s=4 to 5: 2.404829
total induced charge / q: -1.000000
relative remainder at s=1, s=2: 0.04705, 0.002000
image constant: 0.87069
R, core radius, shell: 5.0, 3.0, 2.0 nm
gate length: 30 nm; temperature: 300 K
relative permittivity, core and shell: 9.0
e^2/(4 pi eps0): 1.43996 eV nm
e^2/(4 pi eps R): 31.999 meV
decay constant: 0.48097 1/nm; decay length: 2.0792 nm
leading energy prefactor: 98.743 meV
self-image energy per electron: -13.931 meV
z (nm): W (meV), ungated Coulomb (meV), first term/W
2: 53.14769, 79.998, 0.710001
5: 9.33400, 31.999, 0.955067
10: 0.80643, 16.000, 0.998004
15: 0.07267, 10.666, 0.999911
20: 0.00656, 8.000, 0.999996
kT: 25.852 meV; W = kT at z = 3.113 nm
core eps, shell eps: decay constant (1/nm), W at 10 nm (meV)
9.0, 7.0: 0.4472, 1.1668
9.0, 18.0: 0.5677, 0.3264
4.0, 3.1: 0.4467, 2.6395
metal screening length: 0.05 nm
with it: decay constant 0.4403 1/nm, change -8.46 %
with it: W at 10 nm 1.1129 meV
transverse form factor F, F^2: 0.8917, 0.7952
effective mass in wire: 0.20 m_e
lowest subband energy: 122.4 meV
subband spacing: 188.4 meV
carrier density for +10 % decay constant: 0.01663 1/nm
same density: 1.663e+05 1/cm
thermal wavelength: 9.62 nm
density*wavelength/2 at that density: 0.0800
grounded gate ends, change of W at 10 nm: -0.0133 %
one-electron field at oxide: 0.187 MV/cm
bias field at 0.5 V oxide drop: 3.26 MV/cm
rough breakdown field (input): 8 MV/cm
oxide barrier, mass: 2.5 eV, 0.3 m_e
tunnelling, WKB and matched: 1.96e-08, 2.00e-08
escape time: 0.647 us
thermal transit time: 0.199 ps
```
